# Which retention test fails first in a ferroelectric capacitor with drifting imprint: a numerical check

```python
"""Retention tests of a ferroelectric capacitor pair with drifting imprint.

Result under test: for independent thermally activated hysterons, strong bias
drift makes the opposite-state test (OS) fail first, while weak drift with a
strong depolarizing field makes the same-state test (SS) fail first. With ample
drive OS = 2 P chi [1 - 2 F(w, delay)], F being the fraction that switches back.
Symbols: P polarization, chi electrode charge factor, w drifting bias field,
S = kT/(P v) thermal field, v activation volume, NSS new-same-state test.
Capacitor A (row 0) stores up, B (row 1) stores down; reads are positive.
Fields are in MV/cm, times in s, charges in uC/cm2, unless a name says otherwise;
the direct electrostatics solution uses SI units.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1
from scipy.stats import norm

MV_CM = 1e8                      # V/m in one MV/cm
POL = 20.0                       # uC/cm2
POL_SI = POL * 1e-2              # C/m2
FILM = 10e-9                     # m
EPS_FILM, EPS_LAYER = 30.0, 25.0
TEMP = 358.15                    # K
VOLUME = 20e-27                  # m3
ATTEMPT = 1e13                   # 1/s
EC_MEAN, EC_STD, BIAS_STD = 1.5, 0.25, 0.20
PULSE = 1e-6
MARGIN = 26.0
TAU_MIN, TAU_MAX, MODES = 1e2, 1e9, 14
TEN_YEARS = 10 * const.Julian_year
S = const.k * TEMP / (POL_SI * VOLUME) / MV_CM
LOG_SPAN = np.log(TAU_MAX / TAU_MIN)
TAU = TAU_MIN * np.exp((np.arange(MODES) + 0.5) * LOG_SPAN / MODES)
SIGMA = np.sqrt(EC_STD**2 + BIAS_STD**2 + np.pi**2 * S**2 / 6)
NAMES = ("SS", "OS", "NSS")


def make_device(layer_nm, drift, volts=3.0, delay=1.0):
    layer = layer_nm * 1e-9
    denom = EPS_LAYER * FILM + EPS_FILM * layer
    return SimpleNamespace(
        layer=layer, drift=drift, volts=volts, delay=delay,
        depol=POL_SI * layer / (const.epsilon_0 * denom) / MV_CM,
        drive=EPS_LAYER * volts / denom / MV_CM,
        chi=EPS_LAYER * FILM / denom)


def grid_ensemble(points=51):
    z = np.linspace(-4, 4, points)
    g = np.exp(-z**2 / 2)
    weight = np.outer(g, g).ravel()
    zc, zb = np.meshgrid(z, z, indexing="ij")
    return SimpleNamespace(coercive=EC_MEAN + EC_STD * zc.ravel()[None, :],
                           bias=BIAS_STD * zb.ravel()[None, :],
                           weight=weight / weight.sum(), rng=None)


def random_ensemble(count, seed):
    rng = np.random.default_rng(seed)
    return SimpleNamespace(coercive=rng.normal(EC_MEAN, EC_STD, (2, count)),
                           bias=rng.normal(0, BIAS_STD, (2, count)),
                           weight=np.full(count, 1 / count), rng=rng)


def saturated(ens):
    """Fully polarized pair without any drifted bias."""
    n = ens.weight.size
    return np.array([[1.0], [-1.0]]) * np.ones((2, n)), np.zeros((MODES, 2, n))


def escape_rates(dev, coercive, field):
    leave_up = ATTEMPT * np.exp(-np.maximum(coercive - dev.depol + field, 0) / S)
    leave_down = ATTEMPT * np.exp(-np.maximum(coercive - dev.depol - field, 0) / S)
    return leave_up, leave_down


def advance(dev, ens, m, u, drive, dt):
    """Half bias step, exact two-state step, half bias step."""
    half = -np.expm1(-dt / (2 * TAU))[:, None, None]
    u = u + (m - u) * half
    field = drive + ens.bias + dev.drift * u.mean(axis=0)
    leave_up, leave_down = escape_rates(dev, ens.coercive, field)
    total = leave_up + leave_down
    target = (leave_down - leave_up) / total
    m = target + (m - target) * np.exp(-total * dt)
    if ens.rng is not None:      # sample individual histories
        m = np.where(ens.rng.random(m.shape) < (1 + m) / 2, 1.0, -1.0)
    return m, u + (m - u) * half


def hold(dev, ens, m, u, t_from, t_to, per_decade=10):
    start = max(t_from, PULSE)
    count = max(1, int(np.ceil(per_decade * np.log10(t_to / start))))
    edges = np.geomspace(start, t_to, count + 1)
    if t_from == 0:
        edges = np.concatenate(([0.0], edges))
    for dt in np.diff(edges):
        m, u = advance(dev, ens, m, u, 0.0, max(dt, 0.0))
    return m, u


def pulse(dev, ens, m, u, sign_a, sign_b):
    drive = dev.drive * np.array([[sign_a], [sign_b]])
    return advance(dev, ens, m, u, drive, PULSE)


def read(dev, ens, m, u):
    after, u = pulse(dev, ens, m, u, 1, 1)
    charge_a, charge_b = POL * dev.chi * ((after - m) @ ens.weight)
    return charge_b - charge_a, after, u


def run_tests(dev, ens, m, u):
    same, m, u = read(dev, ens, m, u)
    m, u = pulse(dev, ens, m, u, -1, 1)
    m, u = hold(dev, ens, m, u, 0, dev.delay, 8)
    opposite, m, u = read(dev, ens, m, u)
    m, u = pulse(dev, ens, m, u, 1, -1)
    m, u = hold(dev, ens, m, u, 0, dev.delay, 8)
    new_same, m, u = read(dev, ens, m, u)
    return np.array([same, -opposite, new_same]), m, u


def sweep(dev, ens, times, reuse=False):
    """Signals after each bake; reuse=True tests and rewrites one single pair."""
    m, u = saturated(ens)
    previous, rows = 0.0, []
    for t in times:
        m, u = hold(dev, ens, m, u, previous, t)
        row, m_used, u_used = run_tests(dev, ens, m, u)
        rows.append(row)
        if reuse:
            m, u = pulse(dev, ens, m_used, u_used, 1, -1)
        previous = t
    return np.array(rows)


def single_bake(dev, ens, t, per_decade=10):
    m, u = saturated(ens)
    m, u = hold(dev, ens, m, u, 0, t, per_decade)
    return run_tests(dev, ens, m, u)[0]


def failure_time(times, signal):
    below = np.flatnonzero(signal < MARGIN)
    if below.size == 0:
        return np.inf
    j = below[0]
    if j == 0:
        return times[0]
    part = (signal[j - 1] - MARGIN) / (signal[j - 1] - signal[j])
    return times[j - 1] * (times[j] / times[j - 1])**part


def verdict(times, rows):
    fails = np.array([failure_time(times, rows[:, k]) for k in range(3)])
    name = NAMES[int(np.argmin(fails))] if np.isfinite(fails).any() else "none"
    return name, fails


def bias_drift(dev, t):
    return dev.drift * (1 - (exp1(t / TAU_MAX) - exp1(t / TAU_MIN)) / LOG_SPAN)


def reach(t):
    """Field by which thermal activation lowers the threshold in time t."""
    return S * (np.log(ATTEMPT * t) + np.euler_gamma)


def switched(dev, field, t):
    return norm.cdf((field + reach(t) - EC_MEAN + dev.depol) / SIGMA)


grid = grid_ensemble()
devices = {"thin layer, strong drift": make_device(0.4, 0.60),
           "thick layer, weak drift": make_device(0.8, 0.02),
           "thin layer, weak drift": make_device(0.4, 0.02),
           "thick layer, strong drift": make_device(0.8, 0.60)}
main = devices["thin layer, strong drift"]
thick = devices["thick layer, weak drift"]

# Electrostatics: solve voltage balance and displacement continuity directly.
for dev in (main, thick):
    matrix = np.array([[FILM, dev.layer],
                       [const.epsilon_0 * EPS_FILM, -const.epsilon_0 * EPS_LAYER]])
    charges = []
    for s in (1, -1):
        e_film, e_layer = np.linalg.solve(matrix, [dev.volts, -s * POL_SI])
        assert abs(e_film / MV_CM - (dev.drive - s * dev.depol)) < 1e-9
        charges.append(const.epsilon_0 * EPS_LAYER * e_layer)
    assert abs((charges[0] - charges[1]) / (2 * POL_SI) - dev.chi) < 1e-9

# Drift: finite mode sum against the continuous-spectrum formula.
for t in np.geomspace(1e2, TEN_YEARS, 12):
    mode_sum = main.drift * np.mean(-np.expm1(-t / TAU))
    assert abs(mode_sum - bias_drift(main, t)) < 0.003 * main.drift

# Partial switching: ensemble average against the Gaussian-Gumbel formula.
for volts in (0.7, 1.0, 1.3):
    dev = make_device(0.4, 0.0, volts)
    m0, u0 = saturated(grid)
    m1, _ = pulse(dev, grid, m0, u0, 1, 1)
    fraction = (1 + m1[1] @ grid.weight) / 2
    assert abs(fraction - switched(dev, dev.drive, PULSE)) < 0.006

# Class-average closure for one marginal hysteron: split steps against an ODE solver.
one = SimpleNamespace(coercive=np.array([[1.2]]), bias=np.array([[-0.43]]),
                      weight=np.ones(1), rng=None)


def coupled_rhs(log_t, y):
    field = one.bias[0, 0] + main.drift * y[1:].mean()
    leave_up, leave_down = escape_rates(main, one.coercive[0, 0], field)
    dm = leave_down * (1 - y[0]) - leave_up * (1 + y[0])
    return np.exp(log_t) * np.concatenate(([dm], (y[0] - y[1:]) / TAU))


start = np.concatenate(([1.0], np.zeros(MODES)))
ode = solve_ivp(coupled_rhs, (np.log(PULSE), np.log(1e6)), start,
                method="LSODA", rtol=1e-8, atol=1e-10)
assert ode.success
m_one, _ = hold(main, one, *saturated(one), 0, 1e6, 80)
assert abs(m_one[0, 0] - ode.y[0, -1]) < 0.01

# Sweeps and verdicts for the four devices, with class-average states.
# The SS failure time of the thick layer with weak drift is only a rough value:
# SS falls so slowly there that individual histories give about 4e5 s.
times = np.geomspace(1e2, TEN_YEARS, 21)
results = {}
for name, dev in devices.items():
    rows = sweep(dev, grid, times)
    results[name] = (rows, *verdict(times, rows))
    assert np.all(rows[:, 2] > rows[:, 0] - 0.5)
expected = ("OS", "SS", "none", "OS")
assert tuple(r[1] for r in results.values()) == expected
rows, _, fails = results["thin layer, strong drift"]
t_fail = fails[1]

# Failure point again, from a fresh pair with finer time steps.
fine = single_bake(main, grid, t_fail, 25)
assert abs(fine[1] - MARGIN) < 0.3

# Closed opposite-state rule and closed failure time against the simulation.
full = 2 * POL * main.chi
rule = full * (1 - 2 * switched(main, bias_drift(main, times), main.delay))
rule_error = np.max(np.abs(rule - rows[:, 1]))
assert rule_error < 0.8
back_fraction = (1 - MARGIN / full) / 2
w_crit = (EC_MEAN - main.depol - reach(main.delay)
          + SIGMA * norm.ppf(back_fraction))
t_rule = TAU_MIN * np.exp(LOG_SPAN * w_crit / main.drift - np.euler_gamma)
assert abs(np.log(t_rule / t_fail)) < 0.4

# Individual stochastic histories against the class-average closure.
closure_error = 0.0
for dev, t, seed in ((main, 1e7, 1), (thick, 1e6, 2)):
    sampled = single_bake(dev, random_ensemble(10000, seed), t)
    closure_error = max(closure_error,
                        np.max(np.abs(sampled - single_bake(dev, grid, t))))
assert closure_error < 0.9

# Weak drive and almost no delay: SS and OS lose similar amounts at this voltage
# and bake time. At still weaker drive or after a short bake OS can lose much more.
weak = make_device(0.4, 0.30, volts=1.45, delay=PULSE)
weak_signal = single_bake(weak, grid, 1.8e5)
weak_full = 2 * POL * weak.chi
assert weak_signal[0] < 0.88 * weak_full
assert abs(weak_signal[0] - weak_signal[1]) < 0.05 * weak_full

# One pair tested again and again instead of a fresh pair for each bake.
reused = sweep(main, grid, times, reuse=True)
reuse_error = np.max(np.abs(reused[:, 1] - rows[:, 1]))
assert reuse_error < 0.5

# Sizes of neglected effects.


def shared_fraction(w):
    """Back-switched fraction if all grains share the mean depolarizing field."""
    return brentq(lambda f: f - switched(main, w - 2 * f * main.depol,
                                         main.delay), 0, 1)


shared_signal = full * (1 - 2 * shared_fraction(bias_drift(main, t_fail)))
w_shared = w_crit + 2 * back_fraction * main.depol
t_shared = np.exp(brentq(lambda x: bias_drift(main, np.exp(x)) - w_shared,
                         np.log(1e3), np.log(1e11)))
drift_energy = 1.0 * const.e
five_kelvin = np.exp(drift_energy / const.k * (1 / TEMP - 1 / (TEMP + 5)))
cold_shift = reach(PULSE) * (1 - 298.15 / TEMP)
decay = np.sqrt(2 * 0.3 * const.m_e * 2.0 * const.e) / const.hbar
transmission = np.exp(-2 * decay * main.layer)
sheet_depth = 2e-9
sheet = (w_crit * MV_CM * const.epsilon_0 * EPS_FILM * FILM / sheet_depth) * 100
leak_density = 1e-2              # A/cm2, assumed during the read pulse
leak_charge = leak_density * PULSE * 1e6

print(f"film {FILM*1e9:.0f} nm, P {POL:.0f} uC/cm2, T {TEMP:.2f} K")
print(f"permittivity: film {EPS_FILM:.0f}, layer {EPS_LAYER:.0f}")
print(f"Ec mean {EC_MEAN}, std {EC_STD}; static bias std {BIAS_STD} MV/cm")
print(f"activation volume {VOLUME*1e27:.0f} nm3, attempt rate {ATTEMPT:.0e} 1/s")
print(f"pulse {main.volts:.1f} V, {PULSE:.0e} s; delay {main.delay:.0f} s")
print(f"drift times {TAU_MIN:.0e} to {TAU_MAX:.0e} s, {MODES} modes")
print(f"margin {MARGIN:.1f} uC/cm2")
print(f"thermal field S {S:.5f} MV/cm, total width {SIGMA:.4f} MV/cm")
for label, dev in (("thin", main), ("thick", thick)):
    print(f"{label} layer {dev.layer*1e9:.1f} nm: E_d {dev.depol:.4f}, "
          f"E_V {dev.drive:.4f} MV/cm, chi {dev.chi:.4f}")
print(f"drift limit: strong {main.drift:.2f}, weak {thick.drift:.2f} MV/cm")
print(f"threshold lowering: pulse {reach(PULSE):.4f}, "
      f"delay {reach(main.delay):.4f}, 10 years {reach(TEN_YEARS):.4f} MV/cm")
print(f"full signal, thin layer {full:.2f} uC/cm2")
print("thin layer, strong drift: bake s, w MV/cm, SS OS NSS rule uC/cm2")
for k in range(0, len(times), 4):
    print(f"  {times[k]:.3e} {bias_drift(main, times[k]):.4f} "
          f"{rows[k,0]:.2f} {rows[k,1]:.2f} {rows[k,2]:.2f} {rule[k]:.2f}")
print("thick layer, weak drift: bake s, SS OS NSS uC/cm2")
thick_rows = results["thick layer, weak drift"][0]
for k in range(0, len(times), 4):
    print(f"  {times[k]:.3e} {thick_rows[k,0]:.2f} "
          f"{thick_rows[k,1]:.2f} {thick_rows[k,2]:.2f}")
print("first failure within 10 years, class-average closure; times SS OS NSS in s (inf = none)")
for name, (_, first, ends) in results.items():
    print(f"  {name}: {first}; {ends[0]:.2e} {ends[1]:.2e} {ends[2]:.2e}")
print(f"OS failure time {t_fail:.3e} s = {t_fail/const.day:.0f} days")
print(f"finer run there: SS {fine[0]:.2f} OS {fine[1]:.2f} NSS {fine[2]:.2f} uC/cm2")
print(f"closed form: back fraction {back_fraction:.4f}, w* {w_crit:.4f} MV/cm")
print(f"closed-form failure time {t_rule:.3e} s")
print(f"largest OS rule error {rule_error:.2f} uC/cm2")
print(f"marginal hysteron, class-average closure: steps {m_one[0,0]:.4f}, ODE {ode.y[0,-1]:.4f}")
print(f"largest stochastic difference {closure_error:.2f} uC/cm2")
print(f"weak drive {weak.volts:.2f} V, limit {weak.drift:.2f} MV/cm, bake 1.8e5 s:")
print(f"  SS {weak_signal[0]:.2f} OS {weak_signal[1]:.2f} "
      f"of {weak_full:.2f} uC/cm2, delay {weak.delay:.0e} s")
print(f"reusing one pair changes OS by at most {reuse_error:.3f} uC/cm2")
print(f"shared depolarizing field: OS {shared_signal:.2f} uC/cm2 at failure time")
print(f"shared depolarizing field: closed-form failure time {t_shared:.2e} s")
print(f"5 K hotter, {drift_energy/const.e:.1f} eV drift: rate x {five_kelvin:.2f}")
print(f"read at 298.15 K: threshold up by {cold_shift:.4f} MV/cm")
print(f"peak film field, thin layer without drifted bias: {main.drive + main.depol:.2f} MV/cm")
print(f"layer tunnelling (2 eV, 0.3 m_e): transmission {transmission:.3f}")
print(f"sheet charge for w* at {sheet_depth*1e9:.0f} nm depth: {sheet:.1f} uC/cm2")
print(f"leakage at {leak_density:.0e} A/cm2 per read: {leak_charge:.3f} uC/cm2")
print("tests ok")
```

Running it gives:

```
film 10 nm, P 20 uC/cm2, T 358.15 K
permittivity: film 30, layer 25
Ec mean 1.5, std 0.25; static bias std 0.2 MV/cm
activation volume 20 nm3, attempt rate 1e+13 1/s
pulse 3.0 V, 1e-06 s; delay 1 s
drift times 1e+02 to 1e+09 s, 14 modes
margin 26.0 uC/cm2
thermal field S 0.01236 MV/cm, total width 0.3205 MV/cm
thin layer 0.4 nm: E_d 0.3449, E_V 2.8626 MV/cm, chi 0.9542
thick layer 0.8 nm: E_d 0.6595, E_V 2.7372 MV/cm, chi 0.9124
drift limit: strong 0.60, weak 0.02 MV/cm
threshold lowering: pulse 0.2064, delay 0.3772, 10 years 0.6191 MV/cm
full signal, thin layer 38.17 uC/cm2
thin layer, strong drift: bake s, w MV/cm, SS OS NSS rule uC/cm2
  1.000e+02 0.0297 37.31 37.44 37.49 37.42
  1.994e+03 0.1329 37.23 36.53 37.29 36.48
  3.978e+04 0.2443 37.22 34.61 37.23 34.51
  7.933e+05 0.3557 37.22 31.20 37.23 31.00
  1.582e+07 0.4666 37.22 25.84 37.23 25.52
  3.156e+08 0.5677 37.22 19.04 37.23 18.63
thick layer, weak drift: bake s, SS OS NSS uC/cm2
  1.000e+02 29.71 31.46 31.46
  1.994e+03 28.42 31.36 31.36
  3.978e+04 27.01 31.25 31.25
  7.933e+05 25.50 31.15 31.15
  1.582e+07 23.96 31.04 31.04
  3.156e+08 22.41 30.94 30.94
first failure within 10 years, class-average closure; times SS OS NSS in s (inf = none)
  thin layer, strong drift: OS; inf 1.46e+07 inf
  thick layer, weak drift: SS; 3.09e+05 inf inf
  thin layer, weak drift: none; inf inf inf
  thick layer, strong drift: OS; inf 2.70e+03 inf
OS failure time 1.462e+07 s = 169 days
finer run there: SS 37.22 OS 26.01 NSS 37.23 uC/cm2
closed form: back fraction 0.1594, w* 0.4584 MV/cm
closed-form failure time 1.251e+07 s
largest OS rule error 0.40 uC/cm2
marginal hysteron, class-average closure: steps -1.0000, ODE -1.0000
largest stochastic difference 0.21 uC/cm2
weak drive 1.45 V, limit 0.30 MV/cm, bake 1.8e5 s:
  SS 29.97 OS 29.52 of 38.17 uC/cm2, delay 1e-06 s
reusing one pair changes OS by at most 0.399 uC/cm2
shared depolarizing field: OS 29.68 uC/cm2 at failure time
shared depolarizing field: closed-form failure time 3.24e+08 s
5 K hotter, 1.0 eV drift: rate x 1.56
read at 298.15 K: threshold up by 0.0346 MV/cm
peak film field, thin layer without drifted bias: 3.21 MV/cm
layer tunnelling (2 eV, 0.3 m_e): transmission 0.042
sheet charge for w* at 2 nm depth: 6.1 uC/cm2
leakage at 1e-02 A/cm2 per read: 0.010 uC/cm2
tests ok
```
